# Bazley's intermediate Hamiltonian: from −3.0857 to −3.0637 hartree for helium: test program

```python
"""
Lower bounds for two-electron atoms from Bazley's intermediate Hamiltonians.

H = H0 + 1/r12 (atomic units, fixed nucleus of charge Z, singlet S states).
u_1 = 1s1s, u_n = (1s ns + ns 1s)/sqrt(2): eigenfunctions of H0, energies E0_n.
M_ij = <u_i| r12 |u_j>, i,j <= k.
Result under test: H^k = H0 + sum_ij |u_i> (M^-1)_ij <u_j| lies below H, and its
low levels are the eigenvalues of diag(E0) + M^-1 plus the untouched E0_n, n > k.
For helium k = 1 gives -108/35 hartree; the value -3.0637 belongs to k = 3.
"""
from fractions import Fraction
from math import factorial, pi, sqrt
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


# ---------- closed radial integrals in rational arithmetic ----------
def nested_integral(a, alpha, b, beta):
    """int_0^inf r^a exp(-alpha r) int_0^r s^b exp(-beta s) ds dr."""
    total = Fraction(factorial(a)) / alpha ** (a + 1)
    for m in range(b + 1):
        total -= (beta ** m * factorial(a + m)
                  / (factorial(m) * (alpha + beta) ** (a + m + 1)))
    return total * factorial(b) / beta ** (b + 1)


def radial_coefficients(n, Z):
    """Polynomial part of the ns radial function, equal to 1 at r = 0."""
    c = [Fraction(1)]
    for k in range(n - 1):
        c.append(c[-1] * Fraction(1 - n + k, (2 + k) * (k + 1)) * Fraction(2 * Z, n))
    return c


def pair_density(n, m, Z):
    """Coefficients of R_n R_m r^2 without norm; the exponent; the norm."""
    p, q = radial_coefficients(n, Z), radial_coefficients(m, Z)
    c = [Fraction(0)] * (len(p) + len(q) + 1)
    for i, x in enumerate(p):
        for j, y in enumerate(q):
            c[i + j + 2] += x * y
    return c, Fraction(Z, n) + Fraction(Z, m), 4 * Z ** 3 / (n * m) ** 1.5


def r12_closed(n1, m1, n2, m2, Z):
    """Integral of (n1 m1)(electron 1) r12 (n2 m2)(electron 2)."""
    p, alpha, norm1 = pair_density(n1, m1, Z)
    q, beta, norm2 = pair_density(n2, m2, Z)
    total = Fraction(0)
    for i, x in enumerate(p):
        for j, y in enumerate(q):
            if x == 0 or y == 0:
                continue
            total += x * y * (nested_integral(i + 1, alpha, j, beta)
                              + nested_integral(i - 1, alpha, j + 2, beta) / 3
                              + nested_integral(j + 1, beta, i, alpha)
                              + nested_integral(j - 1, beta, i + 2, alpha) / 3)
    return float(total) * norm1 * norm2


# ---------- three-dimensional quadrature in perimetric coordinates ----------
def perimetric_grid(alpha, beta, points=16):
    """Nodes and weights for exp(-alpha r1 - beta r2) times a polynomial."""
    x, w = np.polynomial.laguerre.laggauss(points)
    su, sv, st = 2 / beta, 2 / alpha, 2 / (alpha + beta)
    u, v, t = (g.ravel() for g in np.meshgrid(su * x, sv * x, st * x, indexing="ij"))
    weight = np.einsum("i,j,k->ijk", su * w, sv * w, st * w).ravel()
    r1, r2, r12 = (v + t) / 2, (u + t) / 2, (u + v) / 2
    return r1, r2, r12, 2 * pi ** 2 * r1 * r2 * r12 * weight


def orbital(n, r, Z):
    """ns orbital without its exponential factor exp(-Z r/n)."""
    return ((Z / n) ** 1.5 / (n * sqrt(pi))
            * eval_genlaguerre(n - 1, 1, 2 * Z * r / n))


def power_quadrature(n1, m1, n2, m2, Z, power):
    r1, r2, r12, w = perimetric_grid(Z / n1 + Z / m1, Z / n2 + Z / m2)
    f = (orbital(n1, r1, Z) * orbital(m1, r1, Z)
         * orbital(n2, r2, Z) * orbital(m2, r2, Z))
    return float(np.sum(w * f * r12 ** power))


def inverse_repulsion_matrix(k, Z, integral):
    M = np.zeros((k, k))
    for i in range(1, k + 1):
        for j in range(i, k + 1):
            if j == 1:
                value = integral(1, 1, 1, 1, Z)
            elif i == 1:
                value = sqrt(2) * integral(1, 1, 1, j, Z)
            else:
                value = integral(1, 1, i, j, Z) + integral(1, i, 1, j, Z)
            M[i - 1, j - 1] = M[j - 1, i - 1] = value
    return M


def unperturbed(n, Z):
    return -0.5 * Z ** 2 * (1 + 1 / n ** 2)


def reduced_matrix(M, Z):
    k = len(M)
    return np.diag([unperturbed(n, Z) for n in range(1, k + 1)]) + np.linalg.inv(M)


def ordered_levels(M, Z):
    k = len(M)
    untouched = [unperturbed(n, Z) for n in range(k + 1, k + 4)]
    return np.sort(np.concatenate([np.linalg.eigvalsh(reduced_matrix(M, Z)), untouched]))


# ---------- correlated basis: symmetrised r1^i r2^j r12^l exp(-lam(r1+r2)) ----------
def correlated_basis(Z, lam, k, degree=5):
    """H0, 1/r12 and overlaps with u_1..u_k in an orthonormalised basis."""
    labels = [(i, j, l) for i in range(degree + 1) for j in range(i + 1)
              for l in range(degree + 1) if i + j + l <= degree]

    def polynomials(r1, r2, r12):
        return np.array([(r1 ** i * r2 ** j + r1 ** j * r2 ** i) * r12 ** l
                         for i, j, l in labels])

    def slope(r, n):
        return n * r ** max(n - 1, 0)

    r1, r2, r12, w = perimetric_grid(2 * lam, 2 * lam)
    f = polynomials(r1, r2, r12)
    d1 = np.array([(slope(r1, i) * r2 ** j + slope(r1, j) * r2 ** i) * r12 ** l
                   for i, j, l in labels]) - lam * f
    d2 = np.array([(r1 ** i * slope(r2, j) + r1 ** j * slope(r2, i)) * r12 ** l
                   for i, j, l in labels]) - lam * f
    d12 = np.array([(r1 ** i * r2 ** j + r1 ** j * r2 ** i) * slope(r12, l)
                    for i, j, l in labels])
    cos1 = (r1 ** 2 + r12 ** 2 - r2 ** 2) / (2 * r1 * r12)
    cos2 = (r2 ** 2 + r12 ** 2 - r1 ** 2) / (2 * r2 * r12)
    S = (f * w) @ f.T
    mixed = (d1 * (w * cos1)) @ d12.T + (d2 * (w * cos2)) @ d12.T
    kinetic = 0.5 * ((d1 * w) @ d1.T + (d2 * w) @ d2.T
                     + 2 * (d12 * w) @ d12.T + mixed + mixed.T)
    H0 = kinetic - Z * (f * (w * (1 / r1 + 1 / r2))) @ f.T
    V = (f * (w / r12)) @ f.T
    F = np.zeros((len(labels), k))
    for n in range(1, k + 1):
        a1, a2, a12, wt = perimetric_grid(lam + Z, lam + Z / n)
        product = orbital(1, a1, Z) * orbital(n, a2, Z)
        F[:, n - 1] = polynomials(a1, a2, a12) @ (wt * product)
        if n > 1:
            F[:, n - 1] *= sqrt(2)
    scale = 1 / np.sqrt(np.diag(S))
    values, vectors = np.linalg.eigh(S * np.outer(scale, scale))
    keep = values > 1e-10
    X = scale[:, None] * vectors[:, keep] / np.sqrt(values[keep])
    return X.T @ H0 @ X, X.T @ V @ X, X.T @ F


Z = 2
KMAX = 6
M_all = inverse_repulsion_matrix(KMAX, Z, r12_closed)
M3 = M_all[:3, :3]

# Closed integrals against direct three-dimensional quadrature.
M3_quadrature = inverse_repulsion_matrix(
    3, Z, lambda a, b, c, d, charge: power_quadrature(a, b, c, d, charge, 1))
matrix_error = np.max(np.abs(M3 - M3_quadrature))
assert matrix_error < 1e-9
assert abs(M3_quadrature[0, 0] - 35 / (16 * Z)) < 1e-10

levels = [ordered_levels(M_all[:k, :k], Z) for k in range(1, KMAX + 1)]
ground = np.array([lv[0] for lv in levels])
assert abs(ground[0] + 108 / 35) < 1e-10
assert abs(ground[2] + 3.0637) < 5e-5
assert np.all(np.diff(ground) > 0)

# Form inequality and operator diagonalisation in the correlated basis.
H0, V, F = correlated_basis(Z, 2.0, 3)
upper = np.linalg.eigvalsh(H0 + V)
largest_ratio, operator_ground = [], []
for k in (1, 2, 3):
    b = np.linalg.inv(M3_quadrature[:k, :k])
    projected = F[:, :k] @ b @ F[:, :k].T
    projected = (projected + projected.T) / 2
    largest_ratio.append(eigh(projected, V, eigvals_only=True)[-1])
    operator_ground.append(np.linalg.eigvalsh(H0 + projected)[0])
    assert largest_ratio[-1] < 1 + 1e-6
    # A finite basis can only lie above the true lowest level of H^k.
    assert -1e-6 < operator_ground[-1] - ground[k - 1] < 2e-3
assert abs(largest_ratio[0] - 1) < 1e-6      # r12 u_1 belongs to this basis
assert abs(operator_ground[0] - ground[0]) < 1e-6
assert upper[0] < -2.903
for lv in levels:
    assert lv[0] < upper[0] and lv[1] < upper[1]

# Mean repulsion and first-order upper bound.
mean_repulsion = power_quadrature(1, 1, 1, 1, Z, -1)
assert abs(mean_repulsion - 5 * Z / 8) < 1e-10
first_order_upper = unperturbed(1, Z) + mean_repulsion

# Z = 1: the untouched 1s2s level is the lowest one of H^1.
M_hydride = inverse_repulsion_matrix(1, 1, r12_closed)
hydride_matrix_level = reduced_matrix(M_hydride, 1)[0, 0]
hydride_bound = ordered_levels(M_hydride, 1)[0]
h0, v, f1 = correlated_basis(1, 0.75, 1)
hydride_operator = np.linalg.eigvalsh(h0 + f1 @ f1.T / M_hydride[0, 0])[0]
assert -1e-6 < hydride_operator - hydride_bound < 5e-3
assert hydride_operator < hydride_matrix_level - 0.05
critical_charge = (1 / M_hydride[0, 0]) / (unperturbed(2, 1) - unperturbed(1, 1))
assert abs(critical_charge - 128 / 105) < 1e-10

print("Helium, Z =", Z, "; energies in hartree, lengths in bohr")
for n in range(1, 5):
    print(f"unperturbed level E0_{n} = {unperturbed(n, Z):.6f} hartree")
print(f"<u1|r12|u1> = {M3[0, 0]:.6f} bohr")
print(f"its inverse = {1 / M3[0, 0]:.6f} hartree")
print(f"<u1|1/r12|u1> = {mean_repulsion:.6f} hartree")
inverse3, reduced3 = np.linalg.inv(M3), reduced_matrix(M3, Z)
for name, matrix, unit in (("M", M3, "bohr"), ("inverse of M", inverse3, "hartree"),
                           ("reduced matrix", reduced3, "hartree")):
    for i in range(3):
        row = "  ".join(f"{x:10.6f}" for x in matrix[i])
        print(f"{name}, k=3, row {i + 1}: {row} {unit}")
print("eigenvalues of reduced matrix, k=2:",
      np.round(np.linalg.eigvalsh(reduced_matrix(M_all[:2, :2], Z)), 6), "hartree")
print("eigenvalues of reduced matrix, k=3:",
      np.round(np.linalg.eigvalsh(reduced3), 6), "hartree")
for k, lv in enumerate(levels, 1):
    print(f"k={k}: ordered lower bounds, states 1 and 2: {lv[0]:.6f} {lv[1]:.6f} hartree")
for k in (1, 3):
    print(f"ground-state lower bound, k={k}: {ground[k - 1] * HARTREE_EV:.3f} eV")
print(f"first-order upper bound = {first_order_upper:.6f} hartree")
print(f"correlated basis size = {len(H0)} functions")
print(f"correlated upper bound, state 1 = {upper[0]:.5f} hartree")
print(f"correlated upper bound, state 2 = {upper[1]:.5f} hartree")
print(f"gap upper - lower, k=1: {upper[0] - ground[0]:.4f} hartree")
print(f"gap upper - lower, k=3: {upper[0] - ground[2]:.4f} hartree")
for k in (1, 2, 3):
    print(f"k={k}: largest ratio projected/full repulsion = {largest_ratio[k - 1]:.6f}")
    print(f"k={k}: lowest level of H^k in correlated basis = "
          f"{operator_ground[k - 1]:.6f} hartree")
print(f"largest difference, closed M against quadrature = {matrix_error:.1e} bohr")
print(f"smallest Z for which the k=1 matrix level is lowest = {critical_charge:.6f}")
print(f"Z=1, k=1 matrix level = {hydride_matrix_level:.6f} hartree")
print(f"Z=1, k=1 valid lower bound = {hydride_bound:.6f} hartree")
print(f"Z=1, H^1 in correlated basis = {hydride_operator:.6f} hartree")
print("verified")
```

Running it gives:

```
Helium, Z = 2 ; energies in hartree, lengths in bohr
unperturbed level E0_1 = -4.000000 hartree
unperturbed level E0_2 = -2.500000 hartree
unperturbed level E0_3 = -2.222222 hartree
unperturbed level E0_4 = -2.125000 hartree
<u1|r12|u1> = 1.093750 bohr
its inverse = 0.914286 hartree
<u1|1/r12|u1> = 1.250000 hartree
M, k=3, row 1:   1.093750   -0.318550   -0.134091 bohr
M, k=3, row 2:  -0.318550    3.085264   -0.909358 bohr
M, k=3, row 3:  -0.134091   -0.909358    6.795530 bohr
inverse of M, k=3, row 1:   0.949760    0.107839    0.033172 hartree
inverse of M, k=3, row 2:   0.107839    0.349675    0.048920 hartree
inverse of M, k=3, row 3:   0.033172    0.048920    0.154356 hartree
reduced matrix, k=3, row 1:  -3.050240    0.107839    0.033172 hartree
reduced matrix, k=3, row 2:   0.107839   -2.150325    0.048920 hartree
reduced matrix, k=3, row 3:   0.033172    0.048920   -2.067866 hartree
eigenvalues of reduced matrix, k=2: [-3.06787  -2.155329] hartree
eigenvalues of reduced matrix, k=3: [-3.063727 -2.165539 -2.039165] hartree
k=1: ordered lower bounds, states 1 and 2: -3.085714 -2.500000 hartree
k=2: ordered lower bounds, states 1 and 2: -3.067870 -2.222222 hartree
k=3: ordered lower bounds, states 1 and 2: -3.063727 -2.165539 hartree
k=4: ordered lower bounds, states 1 and 2: -3.062096 -2.165386 hartree
k=5: ordered lower bounds, states 1 and 2: -3.061283 -2.165256 hartree
k=6: ordered lower bounds, states 1 and 2: -3.060818 -2.165173 hartree
ground-state lower bound, k=1: -83.967 eV
ground-state lower bound, k=3: -83.368 eV
first-order upper bound = -2.750000 hartree
correlated basis size = 34 functions
correlated upper bound, state 1 = -2.90372 hartree
correlated upper bound, state 2 = -2.09787 hartree
gap upper - lower, k=1: 0.1820 hartree
gap upper - lower, k=3: 0.1600 hartree
k=1: largest ratio projected/full repulsion = 1.000000
k=1: lowest level of H^k in correlated basis = -3.085714 hartree
k=2: largest ratio projected/full repulsion = 1.000000
k=2: lowest level of H^k in correlated basis = -3.067811 hartree
k=3: largest ratio projected/full repulsion = 1.000000
k=3: lowest level of H^k in correlated basis = -3.063514 hartree
largest difference, closed M against quadrature = 1.1e-13 bohr
smallest Z for which the k=1 matrix level is lowest = 1.219048
Z=1, k=1 matrix level = -0.542857 hartree
Z=1, k=1 valid lower bound = -0.625000 hartree
Z=1, H^1 in correlated basis = -0.624972 hartree
verified
```
